# Participation number of an exponentially localized lattice mode

A vibrational mode of an infinite row of sites $n=0,\pm1,\pm2,\dots$ has the amplitude magnitude

$$u_n=e^{-|n|/\xi},\qquad \xi>0 .$$

The decay length $\xi$ is a pure number, counted in sites, and it refers to the amplitude, not to the energy. The participation number of the mode is defined as

$$P=\frac{\left(\sum_n u_n^2\right)^2}{\sum_n u_n^4}.$$

Parts (a) to (c) concern this mode in general. Parts (d) to (g) apply it to an acoustic cavity in a semiconductor superlattice.

## Part (a)

**Question.** Explain why $P$ counts sites. Then sum both series and find $P$ in closed form.

**Answer.** If every $u_n$ is multiplied by a constant $c$, numerator and denominator both gain a factor $c^4$, so $P$ does not depend on how strongly the mode is excited. If the mode has equal amplitude $c$ on $M$ sites and vanishes elsewhere, then

$$P=\frac{(Mc^2)^2}{Mc^4}=M .$$

For an uneven mode, $P$ is therefore an effective number of participating sites.

Let $x=1/\xi$ and $q=e^{-2x}$. Then $u_n^2=q^{|n|}$ with $0<q<1$, so the geometric series converges. The site $n=0$ contributes 1, and the two sides contribute equally:

$$\sum_n u_n^2=1+2\sum_{n=1}^{\infty}q^n=1+\frac{2q}{1-q}=\frac{1+q}{1-q}.$$

Multiplying numerator and denominator by $e^{x}$ gives

$$\sum_n u_n^2=\frac{e^{x}+e^{-x}}{e^{x}-e^{-x}}=\coth x .$$

The fourth powers are $u_n^4=(q^2)^{|n|}$. This is the same series with $q$ replaced by $q^2$, that is, with $x$ replaced by $2x$:

$$\sum_n u_n^4=\frac{1+q^2}{1-q^2}=\coth 2x .$$

Hence $P=\coth^2x/\coth2x$. To leave a single function, use $\cosh2x=\cosh^2x+\sinh^2x$ and $\sinh2x=2\sinh x\cosh x$, and divide both by $\sinh^2x$:

$$\coth2x=\frac{\coth^2x+1}{2\coth x}.$$

The result, valid for every $\xi>0$, is

$$P=\frac{2\coth^3(1/\xi)}{1+\coth^2(1/\xi)} .$$

## Part (b)

**Question.** Show that $P$ approaches $2\xi$ when $\xi\gg1$, and find the leading correction. What happens when $\xi\ll1$?

**Answer.** Large $\xi$ means small $x$. From the power series of $\cosh x$ and $\sinh x$,

$$\coth x=\frac{1+x^2/2+O(x^4)}{x\,[1+x^2/6+O(x^4)]}=\frac1x\left[1+\frac{x^2}{3}+O(x^4)\right],$$

because $1/2-1/6=1/3$. Squaring this, and separately replacing $x$ by $2x$, gives

$$\coth^2x=\frac1{x^2}\left[1+\frac{2x^2}{3}+O(x^4)\right],\qquad
\coth2x=\frac1{2x}\left[1+\frac{4x^2}{3}+O(x^4)\right].$$

In the quotient the prefactors combine to $2x/x^2=2/x$, and the second bracket enters as its reciprocal $1-4x^2/3+O(x^4)$:

$$P=\frac2x\left[1+\frac{2x^2}{3}-\frac{4x^2}{3}+O(x^4)\right]
=2\xi-\frac{4}{3\xi}+O(\xi^{-3}).$$

Thus $P/(2\xi)\to1$. The difference $P-2\xi$ also tends to zero, which is a stronger statement.

The limit has a simple reading. When the amplitude changes little from site to site, the sums become integrals:

$$\int_{-\infty}^{\infty}e^{-2|n|/\xi}\,dn=\xi,\qquad
\int_{-\infty}^{\infty}e^{-4|n|/\xi}\,dn=\frac{\xi}{2},\qquad
P\to\frac{\xi^2}{\xi/2}=2\xi .$$

This is the distance between the two points where the amplitude has fallen to $1/e$ of its maximum. If the decay length is instead defined by an energy profile $e^{-|n|/\ell}$, then $\ell=\xi/2$ and the same limit reads $P\to4\ell$.

For $\xi\ll1$, $q$ is very small. In terms of $q$,

$$P=\frac{(1+q)^2}{(1-q)^2}\,\frac{(1-q)(1+q)}{1+q^2}=\frac{(1+q)^3}{(1-q)(1+q^2)}=1+4q+O(q^2).$$

The mode then sits on one site and $P\to1$, while $2\xi\to0$. The large-$\xi$ law fails here because a sum dominated by one term is not an integral.

Explicit summation of the series gives:

| $\xi$ | $P$ | $2\xi$ | $P/(2\xi)$ |
|---|---|---|---|
| 0.3 | 1.005 | 0.6 | 1.675 |
| 1 | 1.662 | 2 | 0.831 |
| 5 | 9.753 | 10 | 0.975 |
| 10 | 19.869 | 20 | 0.993 |

To leading order $P$ falls short of $2\xi$ by the fraction $2/(3\xi^2)$ of $2\xi$. At $\xi=10$ this is 0.67 %, close to the 0.65 % given by the sums.

## Part (c)

**Question.** A real mode may oscillate beneath its envelope. Find the large-$\xi$ limit of $P$ for $w_n=e^{-|n|/\xi}\cos(kn)$, for $k=\pi$ and for a general $k$.

**Answer.** For $k=\pi$, $\cos(\pi n)=(-1)^n$. Only even powers of the amplitude enter $P$, so nothing changes and $P\to2\xi$.

For general $k$, write

$$\cos^2(kn)=\tfrac12+\tfrac12\cos(2kn),\qquad
\cos^4(kn)=\tfrac38+\tfrac12\cos(2kn)+\tfrac18\cos(4kn).$$

The oscillating terms lead to sums of the following type, with $0<a<1$ and $z=ae^{i\kappa}$:

$$\sum_n a^{|n|}\cos(\kappa n)=1+2\,\mathrm{Re}\,\frac{z}{1-z}=\mathrm{Re}\,\frac{1+z}{1-z}=\frac{1-a^2}{1-2a\cos\kappa+a^2}.$$

As $\xi\to\infty$, $a\to1$. The numerator vanishes, while the denominator tends to $2(1-\cos\kappa)$, which is positive unless $\kappa$ is a multiple of $2\pi$. Here $\kappa=2k$ or $4k$, so the oscillating terms drop out if $k$ is not a multiple of $\pi/2$. The constant terms remain:

$$\sum_n w_n^2\to\frac12\,\xi,\qquad \sum_n w_n^4\to\frac38\,\frac{\xi}{2}=\frac{3\xi}{16},\qquad
P\to\frac{\xi^2/4}{3\xi/16}=\frac{4\xi}{3}.$$

This is two thirds of $2\xi$: the sites near the zeros of the cosine hardly participate. For $k=1$ and $\xi=400$, direct summation gives $P/(2\xi)=0.6666$. The law $P\to2\xi$ thus requires $u_n$ to be the actual magnitude on each site, not merely an envelope.

## Part (d)

**Question.** A longitudinal acoustic wave of frequency $f_0=0.20$ THz travels along the growth axis of a GaAs/AlAs stack. An AlAs spacer, half a wavelength thick, lies between two mirrors. Each mirror is a sequence of pairs, GaAs first and then AlAs, every layer a quarter wavelength thick. For growth along [001], rough typical densities and longitudinal sound speeds are 5.32 g/cm³ and 4.73 km/s for GaAs, and 3.76 g/cm³ and 5.65 km/s for AlAs. Take the spacer as site 0 and each pair as one further site. Show that the peak displacement per site has the form $e^{-|n|/\xi}$, and find $\xi$.

**Answer.** Treat each layer as a uniform elastic medium with density $\rho$, sound speed $v$ and stiffness $C=\rho v^2$. At angular frequency $\omega$ the displacement in a layer is a sinusoid of amplitude $A$ and wave number $\omega/v$. The stress is $C$ times the slope, so its amplitude is

$$C\,\frac{\omega}{v}\,A=\rho v\,\omega A=Z\omega A,\qquad Z=\rho v .$$

Displacement and stress are both continuous at an interface. If one face of a quarter-wave layer is an antinode of displacement, the other face is a node, and vice versa. A standing wave with an antinode or a node at one interface therefore has only two kinds of interface:

- At an antinode the stress vanishes on both sides, and continuity of displacement makes the two amplitudes equal.
- At a node the stress has its full amplitude on both sides, so $Z_1A_1=Z_2A_2$.

Consider the mode with an antinode at the centre of the spacer, where the amplitude is 1. The spacer faces are nodes, so the first GaAs layer has amplitude

$$r=\frac{Z_{\rm AlAs}}{Z_{\rm GaAs}} .$$

That layer ends at an antinode, so the following AlAs layer also has amplitude $r$. It ends at a node, and the argument repeats with another factor $r$. By symmetry the same holds on the other side. The peak displacement on site $n$ is therefore $r^{|n|}$, and since $r<1$,

$$r^{|n|}=e^{-|n|/\xi},\qquad \xi=\frac{1}{\ln(1/r)} .$$

The impedances are $5.32\times4.73=25.16$ and $3.76\times5.65=21.24$, in $10^6$ kg/(m² s). Hence

$$r=\frac{21.24}{25.16}=0.844,\qquad \xi=5.91\ \text{sites}.$$

The layer thickness is $v/(4f_0)$: 5.91 nm for GaAs and 7.06 nm for AlAs. One period is 12.97 nm, and the amplitude decays over $5.906\times12.97\ \text{nm}\approx77$ nm.

## Part (e)

**Question.** Find $P$ for this mode and compare it with $2\xi$. How sensitive is the result to the material data?

**Answer.** With $\coth(1/\xi)=5.962$ and $\coth(2/\xi)=3.065$,

$$P=\frac{5.962^2}{3.065}=11.60\ \text{sites}.$$

The limiting law gives $2\xi=11.81$, which is 1.8 % above $P$. Including the correction gives $11.812-0.226=11.586$, within about 0.1 % of the closed form. Multiplied by the period, $P$ corresponds to about 150 nm. This length belongs to the envelope of peak displacements. Within each pair the displacement oscillates between node and antinode, so by part (c) the same ratio taken over the displacement field itself, or over atomic planes, is about two thirds of this, roughly 100 nm. The energy density, which is uniform within each layer (part (f)), gives about 155 nm.

The decay law can be tested without assuming it. The elastic wave equation was discretized with ten elements per layer, for 40 pairs on each side and clamped ends, and diagonalized. The peak displacements of the resulting cavity mode give $P=11.60$, as above.

The data matter more than the difference between $P$ and $2\xi$. Differentiating $\xi=-1/\ln r$ gives

$$d\xi=\frac{1}{(\ln r)^2}\frac{dr}{r}=\xi^2\,\frac{dr}{r},\qquad \frac{d\xi}{\xi}=\xi\,\frac{dr}{r}.$$

A 1 % change in the impedance ratio thus changes $\xi$ by about 6 %. With rough data, the physical conclusion is a participation number of about 12, uncertain by about one site. The further digits serve to compare formulas at fixed data.

## Part (f)

**Question.** How does $P$ change if sites are weighted by their energy instead of their squared peak displacement? How does it change if each mirror has only 20 pairs?

**Answer.** In a layer of amplitude $A$, the time-averaged kinetic energy density is $\frac14\rho\omega^2A^2\cos^2\phi$, where $\phi$ is the phase measured from the antinode. The elastic part is $\frac14C(\omega/v)^2A^2\sin^2\phi=\frac14\rho\omega^2A^2\sin^2\phi$. Their sum, $\frac14\rho\omega^2A^2$, is uniform within the layer. The layer thickness is $vt_q$, where $t_q=1/(4f_0)$ is the travel time, so the energy per area is $\frac14Z\omega^2t_qA^2$.

The spacer counts as two AlAs quarter-wave layers. Relative to its energy, the site energies are

$$e_0=1,\qquad e_n=g\,r^{2|n|}\quad(n\ne0),\qquad g=\frac{Z_{\rm AlAs}+Z_{\rm GaAs}}{2Z_{\rm AlAs}}=\frac12\left(1+\frac1r\right).$$

Energy replaces $u_n^2$ in the definition of $P$. The two geometric series then give

$$P_E=\frac{\left(\sum_n e_n\right)^2}{\sum_n e_n^2}
=\frac{\left[1+2g\,r^2/(1-r^2)\right]^2}{1+2g^2r^4/(1-r^4)}=11.90 .$$

This is 2.6 % above 11.60. The two measures agree for weak impedance contrast, since $g\to1$ as $r\to1$. At the present contrast, the choice of measure matters slightly more than the replacement of $P$ by $2\xi$.

For finite mirrors, first keep the displacement profile and cut the sums at $|n|=N=20$. The lost fraction of $\sum u_n^2$ is

$$\frac{2q^{N+1}/(1-q)}{(1+q)/(1-q)}=\frac{2q^{N+1}}{1+q},\qquad q=r^2 ,$$

which is about 0.1 %. This sum enters $P$ squared, while the loss in the fourth powers is far smaller, so $P$ falls by about 0.2 %, to 11.58. Twenty pairs hold nearly the whole mode.

## Part (g)

**Question.** The stack of 20 pairs per side is embedded in GaAs. Assess leakage, damping at 300 K, thickness errors and the atomic structure of the layers. Is the localized-mode picture adequate?

**Answer.** *Leakage.* The last AlAs layer has amplitude $r^N$ and ends near a node. Continuity of stress gives the wave leaving into GaAs the amplitude $r^N Z_{\rm AlAs}/Z_{\rm GaAs}=r^{N+1}$. It carries the power $\frac12Z_{\rm GaAs}\omega^2r^{2N+2}$ per area on each side. Dividing the stored energy by the total outgoing power gives

$$\tau_{\rm leak}=\frac{t_q}{4}\;\frac{2Z_{\rm AlAs}+2(Z_{\rm AlAs}+Z_{\rm GaAs})\sum_{n=1}^{N}r^{2n}}{Z_{\rm GaAs}\,r^{2N+2}}=4.15\ \text{ns}.$$

This estimate assumes that the leak hardly disturbs the mode. The complex resonance frequency of the open stack, which does not rely on that assumption, also gives 4.15 ns.

*Damping.* The scale for comparison is the stop band of the mirrors. In terms of displacement and stress divided by $\omega$, a layer of phase thickness $\theta=\pi f/(2f_0)$ has the transfer matrix

$$\begin{pmatrix}\cos\theta&\sin\theta/Z\\-Z\sin\theta&\cos\theta\end{pmatrix}.$$

Half the trace of the product for one pair is

$$h=\cos^2\theta-s\sin^2\theta,\qquad s=\tfrac12\left(r+\tfrac1r\right).$$

The product has determinant 1, so its eigenvalues are $\lambda$ and $1/\lambda$, with $\lambda+1/\lambda=2h$. Waves decay when $|h|>1$. At the centre, $\theta=\pi/2$ and $h=-s$, so $\lambda=-r$: the decay found in part (d), with alternating sign. The band edge $h=-1$ gives

$$\cos^2\theta=\frac{s-1}{s+1}=\left(\frac{1-r}{1+r}\right)^2,\qquad
\delta f=\frac{2f_0}{\pi}\arcsin\frac{1-r}{1+r}=10.8\ \text{GHz}$$

for the half width. A rough assumed anharmonic lifetime of 0.5 ns at 300 K corresponds to a linewidth $1/(2\pi\tau)=0.32$ GHz, about 3 % of $\delta f$. The mode stays well inside the gap. With this assumption, damping limits its life more than leakage does. The thermal occupation is about 31 quanta, but in the harmonic model $P$ does not depend on it.

*Thickness errors.* Independent random errors with a standard deviation of 0.10 nm were given to all layers of 100 stacks, each with 30 pairs per side and clamped ends; the spacer was treated as two quarter-wave layers with independent errors. Diagonalization gives a mean $P$ of 11.64 with a spread of 0.04, so the mean moves by only 0.4 %. With 100 stacks the last digits are uncertain by about one unit; larger samples give a spread nearer 0.03. The mode frequency has a spread of about 0.6 GHz, larger than the assumed linewidth but small beside $\delta f$. The transfer matrices show why $P$ is steady. Let the GaAs and AlAs layers of a pair have phase thicknesses $\pi/2+\epsilon_1$ and $\pi/2+\epsilon_2$, where the small errors include the shift of the mode frequency. Up to second-order terms, the matrix of the pair is

$$\begin{pmatrix}-1/r&-\epsilon_1/Z_{\rm AlAs}-\epsilon_2/Z_{\rm GaAs}\\ \epsilon_1Z_{\rm AlAs}+\epsilon_2Z_{\rm GaAs}&-r\end{pmatrix}.$$

The decaying wave enters each pair near a node, almost as pure stress, which the pair multiplies by $-r$. The errors admix a displacement of first order, and this acts back on the stress only through another first-order element. The stress therefore changes only in second order. The squared amplitude in a layer is the squared displacement plus the square of stress$/(Z\omega)$, so the small admixture also enters it only in second order. The same then holds for $P$.

*Atomic structure.* For a chain of monolayers with spacing $a\approx0.283$ nm and nearest-neighbour forces, $\omega=(2v/a)\sin(Ka/2)$, where $K$ is the wave number. At $K=2\pi f_0/v$ the frequency lies below $vK$ by the fraction $1-\sin\varphi/\varphi$, with $\varphi=\pi af_0/v$. With the GaAs values this is 0.024 %. The estimate errs on the high side: the Ga and As planes alternate at spacing $a/2$, and a chain of these planes with forces between nearest planes only gives about a quarter of this fraction. Unequal masses, as in AlAs, or longer-range forces bring it nearer one half. The continuum treatment is adequate.

*The real case.* GaAs/AlAs stacks with layers a few nanometres thick are grown as acoustic mirrors and cavities, and the frequency and thicknesses used here lie in that regime. Real layers are not perfectly uniform. Errors of the assumed size raise $P$ by about 0.4 % on average, and by more than 1 % in a few stacks out of a hundred, whereas a 1 % error in the impedance ratio moves it by about 6 %. The assumed 0.10 nm is only about a third of a monolayer. Because the shift is of second order, random errors of one full monolayer raise the mean of $P$ roughly eight to nine times as much, by 3 to 4 %, and the distribution is then skewed, with single stacks far above the mean. Lateral roughness and a free surface on one side are not treated. The model describes a plane wave along the growth axis, so $P$ measures confinement along that axis and says nothing about confinement in the plane. Nor does the $P$ of one mode determine the thermal conductivity, which depends on many modes.

Within these limits the localized-mode picture is adequate: the envelope of the mode occupies about 12 periods, or 150 nm, while the participation length of the oscillating displacement itself is about 100 nm. The values used are listed in the numerical output.

## Computed values

```
Explicit sums: xi (sites), P (sites), 2 xi (sites), P/(2 xi)
    0.3     1.0051      0.6  1.67517
    1.0     1.6620      2.0  0.83102
    2.0     3.5663      4.0  0.89158
    5.0     9.7530     10.0  0.97530
   10.0    19.8692     20.0  0.99346
   50.0    99.9734    100.0  0.99973
P/(2 xi) with cos(n) oscillation, xi = 400: 0.6666
GaAs density, rough: 5.32 g/cm3
GaAs sound speed, rough: 4.73 km/s
AlAs density, rough: 3.76 g/cm3
AlAs sound speed, rough: 5.65 km/s
Frequency: 0.20 THz
GaAs impedance: 25.16 10^6 kg/(m2 s)
AlAs impedance: 21.24 10^6 kg/(m2 s)
GaAs layer thickness: 5.91 nm
AlAs layer thickness: 7.06 nm
AlAs spacer thickness: 14.12 nm
Period: 12.97 nm
Amplitude ratio r per pair: 0.8442
Decay length xi: 5.906 sites
Decay length xi times period: 76.6 nm
coth(1/xi): 5.9622
coth(2/xi): 3.0649
P, closed form: 11.598 sites
P, diagonalized wave equation: 11.598 sites
Limit 2 xi: 11.812 sites
Correction 4/(3 xi): 0.226 sites
2 xi - 4/(3 xi): 11.586 sites
Excess of 2 xi over P: 1.84 %
P times period: 150.5 nm
P weighted by energy: 11.900 sites
Mirror pairs on each side: 20
P with finite mirrors: 11.576 sites
Leakage lifetime, energy over power: 4.15 ns
Leakage lifetime, complex resonance: 4.15 ns
Thickness error, standard deviation: 0.10 nm
P with thickness errors, mean of 100: 11.64 sites
P with thickness errors, spread: 0.04 sites
Frequency spread from errors: 0.59 GHz
Stop-band half width: 10.77 GHz
Temperature: 300 K
Anharmonic lifetime, rough assumption: 0.50 ns
Anharmonic linewidth: 0.32 GHz
Monolayer thickness, rough: 0.283 nm
Frequency drop from atomic discreteness: 0.024 %
Thermal occupation of the mode: 30.8 quanta
```
